# Why Domain Fractions in Relaxed Ferroelectric Films Track the Curie-Temperature Misfit

**Q.** I grow tetragonal ferroelectric films above the Curie temperature $T_C$, on several substrates. At room temperature, the fraction of $a$ domains does not follow the lattice mismatch I calculate from the bulk cells. It follows the misfit estimated at $T_C$. Where does the lattice mismatch go?

**A.** Most of it goes into dislocations during growth. Let $m=b_s/a_f-1$ be the raw mismatch at the growth temperature $T_g$, with $b_s$ and $a_f$ the in-plane cells of substrate and cubic film. Positive misfit means tension. Let $u$ be the elastic strain left in a film of thickness $h$.

An equal biaxial stress $\sigma$ gives the in-plane strain $u=(s_{11}+s_{12})\sigma$. The energy density is $\tfrac12(2\sigma u)=Mu^2$, with $M=1/(s_{11}+s_{12})$. Two crossed arrays of edge dislocations with Burgers length $b$ take up the rest of the mismatch. To leading order in $m$, each array has $(|m|-|u|)/b$ lines per unit length, so the energy per area is

$$
E=hMu^2+\frac{2(|m|-|u|)}{b}w,\qquad
w=\frac{Gb^2}{4\pi(1-\nu)}\left[\ln\frac hb+1\right].
$$

Here $w$ is the line energy in isotropic elasticity, $G$ the shear modulus and $\nu$ Poisson's ratio. I treat each line as isolated, so that the film thickness cuts off its strain field; the added 1 is an assumed core contribution. Setting $\partial E/\partial |u|=0$ gives $2hM|u|=2w/b$. Since $M=2G(1+\nu)/(1-\nu)$,

$$
|u_g|=\frac{w}{bhM}=\frac{b[\ln(h/b)+1]}{8\pi(1+\nu)h}.
$$

This holds if $|m|$ exceeds the result, and $u_g$ has the sign of $m$. In this estimate its size does not depend on $m$. For $h=1000$ nm, $b=0.398$ nm and $\nu=0.3125$ it is 0.0107%, against raw mismatches above 1% in the examples below.

In those examples the lines lie only 6 to 32 nm apart, so neighbours screen each other's fields well within the film thickness. The true equilibrium residue is then smaller, and I use the formula as a generous allowance for the strain left after growth. Dropping it altogether would shift the domain fractions below by about 0.013 at $T_C$ and 0.003 at room temperature.

**Q.** Why does cooling not bring the mismatch back?

**A.** Because I assume that the dislocations stop moving after growth. Then $N_f$ film columns stay attached to $N_s$ substrate columns over the same length, and the film is held at the mean cell $N_sb_s(T)/N_f$. Relative to the stress-free cubic film,

$$
1+u(T)=\frac{N_s b_s(T)}{N_f a_f(T)},\qquad
1+u_g=\frac{N_s b_s(T_g)}{N_f a_f(T_g)}.
$$

Divide the first equation by the second; the column numbers cancel. For constant linear expansion coefficients $\alpha_s$ and $\alpha_f$, each cell changes by the factor $e^{-\alpha(T_g-T)}$, so

$$
u(T)=(1+u_g)e^{(\alpha_f-\alpha_s)(T_g-T)}-1
\simeq u_g+(\alpha_f-\alpha_s)(T_g-T).
$$

A film that contracts more than its substrate is stretched. Below $T_C$, $a_f$ means the cubic cell extrapolated downward; the spontaneous strain is counted separately.

**Q.** How does this misfit fix the domain fraction?

**A.** Take the film normal along $z$. With polarization magnitude $P$ and electrostriction coefficients $Q_{11},Q_{12}$, the spontaneous strains are

$$
\begin{aligned}
e_c&=P^2\,\mathrm{diag}(Q_{12},Q_{12},Q_{11}),\\
e_{a1}&=P^2\,\mathrm{diag}(Q_{11},Q_{12},Q_{12}),\\
e_{a2}&=P^2\,\mathrm{diag}(Q_{12},Q_{11},Q_{12}).
\end{aligned}
$$

Write $\Delta=(Q_{11}-Q_{12})P^2$ for the tetragonal strain. The jump $e_c-e_{a1}=\Delta\,\mathrm{diag}(-1,0,1)$ must vanish within the wall if the two domains are to join without long-range stress. On a wall with normal $(1,0,1)$, the tangents are $(0,1,0)$ and $(1,0,-1)/\sqrt2$. The stretches along them are $0$ and $(-\Delta+\Delta)/2=0$, and the shear between them is zero, so the domains fit.

Regions of $c/a_1$ and $c/a_2$ domains with the same $a$ fraction $f$ differ in mean strain by $f\Delta\,\mathrm{diag}(1,-1,0)$. By the same argument they fit on a $(110)$ boundary. I assume that polarization charges are compensated and that $h$ is much larger than both the domain period and the width of these regions. Then only the mean in-plane strain costs bulk elastic energy.

Let $\phi_1,\phi_2$ be the fractions of $a_1$ and $a_2$. The mean strain matches the substrate in both directions when

$$
Q_{12}P^2+\phi_1\Delta=u,\qquad Q_{12}P^2+\phi_2\Delta=u.
$$

Hence $\phi_1=\phi_2=f/2$, and

$$
f=\frac{2(u-Q_{12}P^2)}{\Delta}
=f_0+\frac{2u}{\Delta},\qquad
f_0=-\frac{2Q_{12}}{Q_{11}-Q_{12}}.
$$

**Q.** Could the film lower its energy by changing $P$ instead?

**A.** For equal $a_1$ and $a_2$ amounts, the energy density is

$$
g=F(P,T)+M\left(u-Q_{12}P^2-\frac{f\Delta}{2}\right)^2,
$$

with the bulk Landau energy

$$
F=a_0(T-T_0)P^2+a_{11}P^4+a_{111}P^6 .
$$

The second term of $g$ is never negative. The fraction above makes it zero while $P$ sits at the minimum of $F$, so no other choice has lower $g$. This requires $0\le f\le1$, or

$$
Q_{12}P^2\le u\le \tfrac12(Q_{11}+Q_{12})P^2 .
$$

Within this window $P$ has its bulk value. Write $x=P^2$ and $A=a_0(T-T_0)$. A minimum obeys $A+2a_{11}x+3a_{111}x^2=0$, whose stable root is

$$
P^2=\frac{-a_{11}+\sqrt{a_{11}^2-3a_{111}A}}{3a_{111}} .
$$

For $a_{11}<0$ the bulk transition is first order. At $T_C$ the ferroelectric minimum also has $F=0$, so $A+a_{11}x+a_{111}x^2=0$. Subtracting this from the minimum condition gives $x=-a_{11}/(2a_{111})$, and then $A=a_{11}^2/(4a_{111})$. Thus

$$
T_C=T_0+\frac{a_{11}^2}{4a_0a_{111}}.
$$

I use $T_C$ for this bulk temperature, even if the strained film orders slightly above it.

**Q.** Your formula contains $u(T)$, not $u(T_C)$. Does my correlation show that the domains froze at $T_C$?

**A.** It does not. Suppose the walls stay mobile, all films share one $T_g$, and $u_g$ is negligible. To first order in thermal strain,

$$
\frac{u(T_{\rm use})}{u(T_C)}=
\frac{T_g-T_{\rm use}}{T_g-T_C}.
$$

The expansion difference has cancelled, so for constant expansion coefficients this ratio is the same for every substrate. Real coefficients vary with temperature, and the cancellation is then only approximate; it is poorest where film and substrate expand almost alike. The fraction at use is then linear in $u(T_C)$, although it is set by $u(T_{\rm use})$. Comparing deviations from $f_0$,

$$
R=\frac{f_{\rm use}-f_0}{f_C-f_0}
=\frac{(T_g-T_{\rm use})/(T_g-T_C)}{r},\qquad
r=\frac{\Delta_{\rm use}}{\Delta_C}.
$$

Thermal misfit grows on cooling, but so does the tetragonal strain that divides it. If the two grow by the same factor, the fraction at use equals the fraction at $T_C$. Setting $R=1$ gives $T_g-T_{\rm use}=r(T_g-T_C)$, hence

$$
T_g^*=\frac{rT_C-T_{\rm use}}{r-1}.
$$

**Q.** Is that temperature anywhere near a real growth temperature?

**A.** Take PbTiO$_3$ with rough typical coefficients: $T_0=752.15$ K, $a_0=3.8\times10^5$, $a_{11}=-7.3\times10^7$ and $a_{111}=2.6\times10^8$ in SI units; $Q_{11}=0.089$ and $Q_{12}=-0.026$ m$^4$/C$^2$; $s_{11}=8.0$ and $s_{12}=-2.5$ in $10^{-12}$/Pa. Then $M=181.8$ GPa and $T_C=765.6$ K.

The root for $P^2$ gives 37.5 µC/cm$^2$ at $T_C$ and 75.7 µC/cm$^2$ at 298 K. The tetragonal strains are $\Delta_C=1.614\%$ and $\Delta_{\rm use}=6.592\%$, so $r=4.083$ and

$$
T_g^*=\frac{4.083(765.63)-298}{3.083}\simeq917\ \mathrm{K}.
$$

This lies in the range used for growing such films. The value is only as good as the coefficients: a 10% change in $a_{11}$ moves it by about 20 K and moves $R$ at 920 K by about 0.1. The agreement is a numerical coincidence of this material and this process, not a general law. For growth at 920 K, the thermal ratio is $622/154.4=4.03$ and $R=0.987$.

**Q.** Show me the substrates.

**A.** Let $h=1000$ nm, $T_g=920$ K and $\alpha_f=12\times10^{-6}$/K. The cells at growth and the expansion coefficients, in $10^{-6}$/K, are again rough: MgO, 0.424 nm and 14; SrTiO$_3$, 0.393 nm and 11; silicon with a thin oxide buffer, 0.384 nm and 4. The film cell is 0.398 nm.

| Substrate | $m$ (%) | $u(T_C)$ (%) | $f_C$ | $f_{\rm use}$ |
|---|---:|---:|---:|---:|
| MgO | 6.53 | −0.020 | 0.427 | 0.418 |
| SrTiO$_3$ | −1.26 | 0.005 | 0.458 | 0.468 |
| Buffered Si | −3.52 | 0.113 | 0.592 | 0.600 |

For silicon, the thermal part at $T_C$ is $8\times10^{-6}\times154.4=0.124\%$. The residue is $-0.011\%$, which leaves 0.113%. With $f_0=0.452$,

$$
f_C=0.452+\frac{2(0.1129)}{1.614}=0.592 .
$$

At 298 K the misfit is 0.488%, and

$$
f_{\rm use}=0.452+\frac{2(0.4881)}{6.592}=0.600 .
$$

The misfit has more than quadrupled while the fraction has hardly moved. Raw mismatch would put the most $a$ domains on MgO and the fewest on silicon; the calculated order is the reverse. All three misfits lie inside the window at $T_C$, from −0.365% to 0.442%.

**Q.** My films do not all share one thickness and growth temperature. Does the correlation survive?

**A.** In this model it does, with scatter. I calculated 3000 synthetic films with mobile walls, drawing each input uniformly: $m$ within ±6%, $\alpha_s$ from 4 to $14\times10^{-6}$/K, $T_g$ from 870 to 970 K, and $h$ from 500 to 2000 nm. The linear correlation coefficient of $f_{\rm use}$ is 0.97 with $u(T_C)$ and 0.05 with raw mismatch. The second number is small by construction, because $m$ was drawn independently of $\alpha_s$; a real set of substrates can correlate with $m$ with either sign. No fraction was frozen at $T_C$ in this calculation.

**Q.** Then which experiment would tell frozen domains from mobile ones?

**A.** Keep the substrate and thickness fixed and vary $T_g$. This shifts $u(T_C)$ and $u(T_{\rm use})$ by nearly the same amount, so the proportionality between them is broken. A frozen fraction has slope $2/\Delta_C$ against $u(T_C)$, while a mobile one has slope $2/\Delta_{\rm use}$, about four times smaller. Partly pinned walls can give a slope in between.

For the silicon example, raising $T_g$ from 800 to 1000 K moves $f_C$ from 0.473 to 0.671. The mobile fraction at use moves only from 0.571 to 0.620. The comparison assumes that dislocations freeze at each chosen $T_g$, which should be checked by measuring the strain above $T_C$. With these coefficients and constant expansion, a substrate series at 920 K hardly separates the two cases, because their predictions nearly coincide.

**Q.** Real walls are pinned to some extent. What does pinning change?

**A.** Let $f_{\rm eq}$ be the equilibrium fraction and hold $P$ at its bulk value. The misfit term in $g$ becomes $M(\Delta/2)^2(f_{\rm eq}-f)^2$. Its negative derivative is the pressure driving the fraction:

$$
-\frac{\partial g}{\partial f}=\frac{M\Delta^2}{2}(f_{\rm eq}-f).
$$

A field $E$ along the film normal favours suitably poled $c$ domains over $a$ domains by $EP$ per volume. If walls move only above a pinning field $E_c$, the fraction can differ from equilibrium by at most

$$
\delta f=\frac{2E_cP}{M\Delta^2}.
$$

At fixed $E_c$ this falls as $P^{-3}$. For a rough $E_c=0.1$ MV/cm it is 0.158 at $T_C$ and 0.019 at 298 K. The value at $T_C$ is not a strict limit: $P$ is soft there. On silicon it can shrink to relieve the misfit, and a field of about 0.02 MV/cm then holds any fraction above equilibrium, up to all $a$. Pinning can therefore hold a large error near $T_C$. With $E_c$ fixed at 0.1 MV/cm little of it survives to room temperature; the surviving window grows in proportion to the pinning field there.

**Q.** So could the fraction on silicon really stay at its $T_C$ value?

**A.** Yes, for a modest pinning field. The equilibrium fraction is 0.592 at $T_C$, 0.556 at 700 K, 0.576 at 500 K and 0.600 at 298 K. It dips because $\Delta$ at first grows faster than $u$ in relative terms, and recovers below about 700 K, where $u$ grows faster. Equating the driving pressure to $EP$ along the whole cooling path, I find that 0.08 MV/cm is enough to hold the initial fraction; the greatest demand comes near 620 K. Letting $P$ adjust there lowers the required field by about 6%. Leaving out the growth residue instead raises it from 0.08 to about 0.10 MV/cm, so the threshold is only a rough one.

With $E_c=0.1$ MV/cm, a film that has reached the equilibrium fraction at $T_C$ thus stays at 0.592, though with little margin. The same pinning can also keep the film from reaching that fraction in the first place. Growth at 800 K would need 0.51 MV/cm for complete freezing, and growth at 1000 K would need 0.28 MV/cm. Near $T_g^*$ freezing is easy because equilibrium asks for little change.

**Q.** I was taught a simpler rule: tension at $T_C$ gives $a$ domains and compression gives $c$ domains. Is it compatible with your mixed fractions?

**A.** It describes the first state to form when the misfit is large enough. Expand $g$ for small $P$ at fixed $f$. The coefficient of $P^2$ is

$$
a_0(T-T_0)-2Mu\left[Q_{12}+\frac f2(Q_{11}-Q_{12})\right].
$$

The bracket runs from $Q_{12}<0$ at $f=0$ to $(Q_{11}+Q_{12})/2>0$ at $f=1$. Tension therefore favours $f=1$ and compression $f=0$. The coefficient vanishes at

$$
T_a=T_0+\frac{Mu(Q_{11}+Q_{12})}{a_0},\qquad
T_c=T_0+\frac{2MuQ_{12}}{a_0},
$$

where the first applies to tension and the second to compression. The misfit is taken at the onset itself.

Minimizing $g$ over $P$ and $f$ on a temperature grid, I find that the silicon film first orders near 782 K, entirely in $a$ domains. Reversing the sign of its misfit gives $c$ domains near 778 K. Both lie above $T_C$. On MgO the compression is too weak: $T_c$ is only about 5 K above $T_0$, while $T_C$ is 13.5 K above it.

At $T_C$ and below, the mixed state has the lowest $g$. The sign then tells whether $f$ lies above or below $f_0$, not whether the film is all $a$ or all $c$. If the silicon film starts from all $a$ at $T_C$ with the same pinning, stepping it down in temperature gives about 0.60 at use, so the memory of the first state is nearly lost. Stronger pinning keeps more of it: 0.3 MV/cm gives about 0.66.

**Q.** How far should I trust these fractions for an actual film?

**A.** The trend is safer than the third digit. The thickness, growth temperature and coefficients are in a realistic range for PbTiO$_3$, but the balance changes in thinner films. At 100 nm, the isolated-line formula gives a residue of about 0.08%, comparable with the thermal misfit on silicon at $T_C$. Screening between closely spaced dislocations lowers the equilibrium value, but incomplete relaxation can leave this much strain or more. The sign of the raw mismatch then matters again.

The largest error I have estimated for the example comes from the domain architecture. If only $a_1$ forms, the strain differences are $\eta_1=u-Q_{12}P^2-f\Delta$ and $\eta_2=u-Q_{12}P^2$. Minimizing over $f$ makes the stress along the first direction vanish, so $\eta_1+\nu\eta_2=0$ and

$$
f=\frac{(1+\nu)(u-Q_{12}P^2)}{\Delta}.
$$

Stress remains in the other direction and changes $P$. Minimizing over both variables gives 0.41 on silicon at 298 K instead of 0.60. A miscut substrate could favour one orientation, so measure both $a$ populations before comparing with the formula.

**Q.** And the other approximations?

**A.** Dislocations may keep moving after growth. At $T_C$ the silicon film is under tension, with a strain about ten times the size of the estimated growth residue, which was compressive. Removing some of its dislocations would lower the energy, and slow motion has to prevent it. If relaxation continues down to 870 K, $f_C$ falls from 0.592 to 0.542, but $f_{\rm use}$ only from 0.600 to 0.588. Use the temperature at which dislocations stop in place of $T_g$.

An error of $10^{-6}$/K in the expansion difference changes $f_{\rm use}$ by 0.019. That is over a third of the difference between MgO and SrTiO$_3$, so their order is less secure than the higher $a$ fraction on silicon. Letting the substrate coefficients vary with temperature, with rough tabulated values, raises the thermal ratio on silicon to about 4.25, lowers it below 2 on MgO, and moves $f_{\rm use}$ on MgO to about 0.435.

The finite domain period $D$ also matters. Near the substrate the strains do not average out, which costs about $kM\Delta^2D/h$ per film volume. Each period contains two walls inclined at 45°, which add $2\sqrt2\gamma/D$ for a wall energy $\gamma$. Setting the derivative of the sum with respect to $D$ to zero gives

$$
D=\sqrt{\frac{2\sqrt2\,\gamma h}{kM\Delta^2}}.
$$

With assumed $k=0.01$ and $\gamma$ from 10 to 50 mJ/m$^2$ at room temperature, this is roughly 60 to 130 nm at use. The wall energy falls with $P$. If it scales as $P^3$, it is about eight times smaller at $T_C$, and $D$ there is roughly 85 to 190 nm; a steeper fall would make it shorter. With these assumptions the film is several periods thick at both temperatures. Dividing the summed cost by the restoring coefficient $M\Delta^2/2$ suggests errors in $f$ below 0.01 at $T_C$ and at use. These are estimates of size, not bounds; both grow as the film gets thinner.

They leave out the cost of the wider $c/a_1$ and $c/a_2$ regions, whose strains average out only at a distance from the substrate comparable with the region width. If the regions are wider than the film is thick, the substrate clamps each one separately, and the estimate for a single $a$ orientation is the better guide.
